# Why a Green's-function pole on the GW contour counts half: test program

```python
# Result under test: in the contour-deformation form of the GW correlation
# self-energy, the imaginary-axis term of orbital m changes by -W_m(0) when
# omega rises through eps_m, the residue term changes by +W_m(0), and exactly
# at omega = eps_m the residue counts half.
# Symbols: W_m(omega) = (nm|W(omega)-v|nm), the correlation part of W;
# delta = omega - eps_m; Omega_s = RPA excitation energies;
# w_s^2 = strengths in W_m = sum_s 2 Omega_s w_s^2/(omega^2 - Omega_s^2);
# eta = positive shift of the poles of time-ordered G and W.
# Case: H2O, Hartree-Fock/cc-pVDZ orbitals. Internal unit: hartree.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
BOND, ANGLE = 0.96, 104.5
mol = gto.M(atom=f"O; H 1 {BOND}; H 1 {BOND} 2 {ANGLE}",
            basis="cc-pvdz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
eps = mf.mo_energy
norb = len(eps)
nocc = mol.nelectron // 2
occupied = np.arange(norb) < nocc
eri = ao2mo.restore(1, ao2mo.kernel(mol, mf.mo_coeff), norb)
gaps = (eps[None, nocc:] - eps[:nocc, None]).ravel()
npair = len(gaps)
kernel = eri[:nocc, nocc:, :nocc, nocc:].reshape(npair, npair)

# RPA modes from diagonalization, used for pole sums and the real axis
root = np.sqrt(gaps)
omega2, vectors = np.linalg.eigh(
    np.diag(gaps**2) + 4 * root[:, None] * kernel * root[None, :])
modes = np.sqrt(omega2)


def couplings(n):
    return eri[n, :, :nocc, nocc:].reshape(norb, npair)


def strengths(n):
    return 2 * ((couplings(n) * root) @ vectors)**2 / modes


def screened(freq_squared, n):
    """W_m for all m from the Dyson equation, without the RPA modes."""
    b = couplings(n)
    matrix = np.diag((freq_squared - gaps**2) / (4 * gaps)) - kernel
    return np.einsum("mp,pm->m", b, np.linalg.solve(matrix, b.T))


# Logarithmic grid on the imaginary axis: resolves any width |delta|
LOG_STEP = 0.25
y = np.exp(np.arange(-37.0, 12.0, LOG_STEP))


def imaginary_term(delta, w_axis):
    """Imaginary-axis integral; principal value zero at delta = 0."""
    return -LOG_STEP / np.pi * np.sum(w_axis * y * delta / (delta**2 + y**2))


def residue_weight(delta, is_occupied):
    """Signed pole count, with one half when the pole is on the contour."""
    s = np.sign(delta)
    return -(1 - s) / 2 if is_occupied else (1 + s) / 2


def contour_terms(delta, m, n, w_axis):
    weight = residue_weight(delta, occupied[m])
    res = weight * screened(delta**2, n)[m] if weight != 0 else 0.0
    return imaginary_term(delta, w_axis[:, m]), res


def contour_sigma(omega, n, w_axis):
    return sum(sum(contour_terms(omega - eps[m], m, n, w_axis))
               for m in range(norb))


def pole_sigma(omega, n):
    sign = np.where(occupied, 1.0, -1.0)[:, None]
    return np.sum(strengths(n) / (omega - eps[:, None] + sign * modes))


def real_axis(deltas, m, n, eta):
    """Defining real-axis integral for one m, by the trapezoidal rule."""
    step = eta / 4
    x = np.arange(-100.0, 100.0 + step / 2, step)
    w = np.zeros(len(x), dtype=complex)
    for strength, mode in zip(strengths(n)[m], modes):
        w += strength * (1 / (x - mode + 1j * eta)
                         - 1 / (x + mode - 1j * eta))
    side = -1 if occupied[m] else 1
    return np.array([1j * step / (2 * np.pi)
                     * np.sum(w / (x + d + 1j * eta * side)) for d in deltas])


print(f"O-H distance: {BOND:.2f} angstrom; H-O-H angle: {ANGLE:.1f} degree")
print(f"Orbitals: {norb}, occupied: {nocc}, pairs: {npair}")
print(f"Lowest singlet RPA excitation energy: {modes[0]*EV:.3f} eV")

for name, n in (("HOMO", nocc - 1), ("LUMO", nocc)):
    w_axis = np.array([screened(-v**2, n) for v in y])
    w_static = screened(0.0, n)[n]
    w2 = strengths(n)[n]

    # Dyson equation against spectral form, and the bound on the axis
    spectral = -np.sum(2 * modes * w2 / (y[:, None]**2 + modes**2), axis=1)
    assert np.allclose(w_axis[:, n], spectral, rtol=1e-7, atol=1e-10)
    assert np.all(np.abs(w_axis) <= np.abs(screened(0.0, n)) + 1e-10)

    # Closed form of the imaginary-axis term
    for d in (-0.3, -0.01, 0.01, 0.3):
        closed = np.sign(d) * np.sum(w2 / (modes + abs(d)))
        assert abs(imaginary_term(d, w_axis[:, n]) - closed) < 1e-8

    # Jumps; remaining deviation is of relative order tiny/Omega
    tiny = 1e-5
    i_up, r_up = contour_terms(tiny, n, n, w_axis)
    i_dn, r_dn = contour_terms(-tiny, n, n, w_axis)
    assert abs((i_up - i_dn) + w_static) < 1e-4 * abs(w_static)
    assert abs((r_up - r_dn) - w_static) < 1e-4 * abs(w_static)
    assert abs(i_up + r_up - i_dn - r_dn) < 1e-4 * abs(w_static)

    # Slope of the continuous sum at the crossing
    d = 1e-3
    slope = (sum(contour_terms(d, n, n, w_axis))
             - sum(contour_terms(-d, n, n, w_axis))) / (2 * d)
    slope_formula = -np.sum(w2 / modes**2)
    assert abs(slope - slope_formula) < 1e-4 * abs(slope_formula)

    # Definition on the real axis; real part even in eta, imaginary part odd
    deltas = (-0.02, 0.0, 0.02)
    coarse = real_axis(deltas, n, n, 0.01)
    fine = real_axis(deltas, n, n, 0.005)
    limit_re = (4 * fine.real - coarse.real) / 3
    limit_im = 2 * fine.imag - coarse.imag
    for d, value in zip(deltas, limit_re):
        total = sum(contour_terms(d, n, n, w_axis))
        assert abs(value - total) < 1e-4 * abs(w_static)
    half = (-0.5 if occupied[n] else 0.5) * w_static
    assert abs(limit_re[1] - half) < 1e-4 * abs(w_static)
    assert np.all(np.abs(limit_im) < 1e-4 * abs(w_static))

    # Whole self-energy at omega = eps_n, three ways to count the pole
    sigma_half = contour_sigma(eps[n], n, w_axis)
    sigma_poles = pole_sigma(eps[n], n)
    assert abs(sigma_half - sigma_poles) < 1e-7

    print(f"{name} orbital energy: {eps[n]*EV:.4f} eV")
    print(f"{name} static element W_n(0): {w_static*EV:.4f} eV")
    print(f"{name} imaginary-axis jump: {(i_up-i_dn)*EV:.4f} eV")
    print(f"{name} residue jump: {(r_up-r_dn)*EV:.4f} eV")
    print(f"{name} delta, axis term, residue term, sum (all eV):")
    for d_ev in (-0.5, -0.01, 0.0, 0.01, 0.5):
        a, r = contour_terms(d_ev / EV, n, n, w_axis)
        print(f"  {d_ev:6.2f} {a*EV:9.4f} {r*EV:9.4f} {(a+r)*EV:9.4f}")
    print(f"{name} slope of the sum at delta=0: {slope:.5f} (no unit)")
    print(f"{name} real-axis value, delta=0: {limit_re[1]*EV:.4f} eV")
    print(f"{name} Sigma, pole counted 0: {(sigma_half-half)*EV:.4f} eV")
    print(f"{name} Sigma, pole counted 1/2: {sigma_half*EV:.4f} eV")
    print(f"{name} Sigma, pole counted 1: {(sigma_half+half)*EV:.4f} eV")
    print(f"{name} Sigma, pole sum: {sigma_poles*EV:.4f} eV")

    if name == "HOMO":
        # omega placed on each orbital energy: full and half poles together
        worst = 0.0
        for energy in eps:
            exact = pole_sigma(energy, n)
            error = abs(contour_sigma(energy, n, w_axis) - exact)
            worst = max(worst, error / (1 + abs(exact)))
        assert worst < 1e-6
        print(f"Energies tested with a pole on the contour: {norb}")

        # Fixed Gauss-Legendre grid close to the crossing
        points, scale, near = 32, 1.0, 0.001 / EV
        t, wt = np.polynomial.legendre.leggauss(points)
        grid = scale * (1 + t) / (1 - t)
        wt = wt * 2 * scale / (1 - t)**2
        w_grid = np.array([screened(-v**2, n)[n] for v in grid])
        lorentz = near / (near**2 + grid**2)
        plain = -np.sum(wt * w_grid * lorentz) / np.pi
        model = w_static * scale**2 / (grid**2 + scale**2)
        cured = (-np.sum(wt * (w_grid - model) * lorentz) / np.pi
                 - 0.5 * w_static * scale / (scale + near))
        converged = imaginary_term(near, w_axis[:, n])
        assert abs(plain - converged) > 0.9 * abs(w_static) / 2
        assert abs(cured - converged) < 1e-3 * abs(w_static) / 2
        print(f"Fixed grid: {points} points, a = {scale*EV:.4f} eV")
        print(f"HOMO axis term at delta = {near*EV:.3f} eV:")
        print(f"  fixed grid, plain: {plain*EV:.4f} eV")
        print(f"  fixed grid, subtracted: {cured*EV:.4f} eV")
        print(f"  converged: {converged*EV:.4f} eV")

print("finished without a failed check")
```

Output:

```
O-H distance: 0.96 angstrom; H-O-H angle: 104.5 degree
Orbitals: 24, occupied: 5, pairs: 95
Lowest singlet RPA excitation energy: 18.960 eV
HOMO orbital energy: -13.4140 eV
HOMO static element W_n(0): -4.4456 eV
HOMO imaginary-axis jump: 4.4456 eV
HOMO residue jump: -4.4456 eV
HOMO delta, axis term, residue term, sum (all eV):
   -0.50   -2.2037    4.4460    2.2423
   -0.01   -2.2224    4.4456    2.2232
    0.00   -0.0000    2.2228    2.2228
    0.01    2.2224    0.0000    2.2224
    0.50    2.2037    0.0000    2.2037
HOMO slope of the sum at delta=0: -0.03866 (no unit)
HOMO real-axis value, delta=0: 2.2228 eV
HOMO Sigma, pole counted 0: -0.8920 eV
HOMO Sigma, pole counted 1/2: 1.3309 eV
HOMO Sigma, pole counted 1: 3.5537 eV
HOMO Sigma, pole sum: 1.3309 eV
Energies tested with a pole on the contour: 24
Fixed grid: 32 points, a = 27.2114 eV
HOMO axis term at delta = 0.001 eV:
  fixed grid, plain: 0.1097 eV
  fixed grid, subtracted: 2.2228 eV
  converged: 2.2228 eV
LUMO orbital energy: 5.0369 eV
LUMO static element W_n(0): -0.1836 eV
LUMO imaginary-axis jump: 0.1836 eV
LUMO residue jump: -0.1836 eV
LUMO delta, axis term, residue term, sum (all eV):
   -0.50   -0.0911    0.0000   -0.0911
   -0.01   -0.0918    0.0000   -0.0918
    0.00   -0.0000   -0.0918   -0.0918
    0.01    0.0918   -0.1836   -0.0918
    0.50    0.0911   -0.1836   -0.0926
LUMO slope of the sum at delta=0: -0.00147 (no unit)
LUMO real-axis value, delta=0: -0.0918 eV
LUMO Sigma, pole counted 0: -0.2535 eV
LUMO Sigma, pole counted 1/2: -0.3453 eV
LUMO Sigma, pole counted 1: -0.4371 eV
LUMO Sigma, pole sum: -0.3453 eV
finished without a failed check
```
